# Homogeneous coercive field from polarization and permittivity in a quartic model

## Problem

A ferroelectric crystal is uniformly polarized along its polar axis. Its energy density, as a function of the polarization $P$ along that axis, is modelled by

$$f(P)=-\frac{a}{2}P^2+\frac{b}{4}P^4-EP,\qquad a>0,\; b>0,$$

where $E$ is the macroscopic electric field inside the material, along the same axis. Two properties are given, both at $E=0$ in a single domain: the spontaneous polarization $P_s=0.26\ \mathrm{C/m^2}$ and the static relative permittivity along the polar axis, $\varepsilon_r=160$. They are round model parameters, close to the room-temperature values of tetragonal BaTiO$_3$ along its polar axis. The quartic energy is not a model of that crystal, whose transition is of first order and whose quartic coefficient is negative.

1. Express $a$ and $b$ through $P_s$ and $\varepsilon_r$.
2. The crystal starts at $+P_s$, and a field in the opposite direction is raised very slowly. At which field strength $E_c$ does the polarization reverse, if it stays uniform throughout?
3. Evaluate $E_c$. How much does it change if $\varepsilon_r-1$ is replaced by $\varepsilon_r$?
4. Let the polarization relax according to $\gamma\,dP/dt=-\partial f/\partial P$, with a constant $\gamma>0$. An opposing field of constant strength $E_c(1+\delta)$ is switched on at $t=0$. How does the time to reach $P=0$ behave for small positive $\delta$?

SI units are used. The polarization $P$ is the total one, so that the electric displacement is $D=\varepsilon_0E+P$.

## Hints

**For question 1.** In equilibrium $\partial f/\partial P=0$, which gives $E$ as a function of $P$. The permittivity is a statement about the slope of this function at $P_s$. Find out first whether the slope involves $\varepsilon_r$ or $\varepsilon_r-1$.

**For question 2.** Any opposing field, however weak, makes the reversed state lower in energy. A uniform polarization that follows the field slowly does not reverse for that reason alone. It stays in its local minimum of $f$ for as long as that minimum exists. Look for the point where the minimum merges with the neighbouring maximum.

**For question 3.** Compute the field $P_s/[\varepsilon_0(\varepsilon_r-1)]$ first. It sets the scale, and a pure number does the rest.

**For question 4.** Measure $P$ in units of $P_s$ and time in units of the relaxation time for small deviations from $P_s$. Just above threshold the motion is slowest near the polarization at which the minimum has disappeared. Expand the equation of motion there.

## Solution

### 1. The two coefficients

Setting $\partial f/\partial P=0$ gives the equation of state

$$E=-aP+bP^3 .$$

At $E=0$ this reads $P(-a+bP^2)=0$. The solution $P=0$ is a maximum of $f$, because the second derivative there is $-a<0$. The other solutions are $P=\pm P_s$ with

$$P_s^2=\frac{a}{b}.$$

The slope of the equation of state is the stiffness of the polarization. At $P_s$ it is

$$K\equiv\left.\frac{dE}{dP}\right|_{P_s}=-a+3bP_s^2=-a+3a=2a .$$

It is positive, so $\pm P_s$ are minima.

The relative permittivity is defined by $\varepsilon_0\varepsilon_r=dD/dE$. With $D=\varepsilon_0E+P$ this becomes

$$\varepsilon_0\varepsilon_r=\varepsilon_0+\frac{dP}{dE}=\varepsilon_0+\frac1K ,$$

and therefore

$$K=\frac{1}{\varepsilon_0\chi},\qquad \chi=\varepsilon_r-1 .$$

From $K=2a$ and $b=a/P_s^2$ the coefficients follow:

$$a=\frac{K}{2}=\frac{1}{2\varepsilon_0\chi},\qquad b=\frac{K}{2P_s^2}=\frac{1}{2\varepsilon_0\chi P_s^2}.$$

Two data fix two coefficients, and nothing is left to adjust. Whatever the model says about large fields is an extrapolation from the behaviour at zero field.

The two data must belong together. They have to refer to the same temperature, and also to the same mechanical condition. To see why, add to $f$ a strain $x$ with elastic energy $\tfrac12Cx^2$ and coupling $-qxP^2$. If the crystal is free of stress, the strain adjusts to $x=qP^2/C$, and the two terms together become $-q^2P^4/(2C)$. This lowers the quartic coefficient. If the strain is held fixed, no such term arises. The permittivity of a free crystal therefore belongs to the slow reversal of a free crystal.

### 2. The field at which the state disappears

Let the opposing field have strength $F>0$, so that $E=-F$. The equation of state becomes

$$F=aP-bP^3 .$$

For $P$ between $0$ and $P_s$ the right-hand side is positive, and it vanishes at both ends. In between it has one maximum. For a small $F$ there are thus two solutions in this interval. The one nearer to $P_s$ has $dE/dP>0$ and is the local minimum of $f$ in which the crystal sits. The one nearer to zero has $dE/dP<0$ and is the top of the barrier. As $F$ grows, the two approach each other, and they merge at the maximum of $aP-bP^3$:

$$a-3bP^2=0\quad\Rightarrow\quad P^2=\frac{a}{3b}=\frac{P_s^2}{3},\qquad P=\frac{P_s}{\sqrt3}.$$

For stronger fields no equilibrium with positive $P$ is left, and the polarization must reverse. The threshold is the value of $F$ at this point. With $bP^2=a/3$,

$$E_c=P\,(a-bP^2)=\frac{P_s}{\sqrt3}\cdot\frac{2a}{3}=\frac{2aP_s}{3\sqrt3}.$$

Inserting $2a=K=1/(\varepsilon_0\chi)$ gives

$$\boxed{E_c=\frac{KP_s}{3\sqrt3}=\frac{P_s}{3\sqrt3\,\varepsilon_0(\varepsilon_r-1)}}$$

The product $KP_s$ is the field that would bring the polarization from $P_s$ to zero if the stiffness kept its zero-field value. The actual threshold is smaller by the factor $1/(3\sqrt3)\approx0.192$, because the stiffness $-a+3bP^2$ falls as $P$ decreases and reaches zero at $P_s/\sqrt3$. The state is lost while 58 percent of the spontaneous polarization is still present.

The state into which the crystal falls can be found without solving a cubic equation. At $F=E_c$ the equation $bP^3-aP+E_c=0$ has the double root $P_s/\sqrt3$. It contains no term in $P^2$, so its three roots add up to zero, and the third root is $-2P_s/\sqrt3\approx-1.15\,P_s$. Its magnitude exceeds $P_s$ because the field now points along the polarization.

### 3. Numbers

The susceptibility is $\chi=160-1=159$, and the stiffness is

$$K=\frac{1}{(8.854\times10^{-12}\ \mathrm{F/m})(159)}=7.103\times10^{8}\ \mathrm{V\,m/C}.$$

The coefficients of the energy are then

$$a=\frac K2=3.55\times10^{8}\ \mathrm{V\,m/C},\qquad b=\frac{K}{2(0.26\ \mathrm{C/m^2})^2}=5.25\times10^{9}\ \mathrm{V\,m^5/C^3}.$$

The field scale is

$$KP_s=(7.103\times10^{8}\ \mathrm{V\,m/C})(0.26\ \mathrm{C/m^2})=184.7\ \mathrm{MV/m},$$

and the coercive field follows as

$$E_c=0.19245\times184.7\ \mathrm{MV/m}\approx35.5\ \mathrm{MV/m}.$$

In the unit often used for films this is 355 kV/cm. A uniform layer 100 nm thick, between ideal electrodes that leave no depolarizing field, would need about 3.6 V. The polarization at the instability is $0.26/\sqrt3=0.150\ \mathrm{C/m^2}$.

With $\varepsilon_r$ in place of $\varepsilon_r-1$ the result is 35.3 MV/m, lower by 0.6 percent. For a permittivity of this size the distinction is immaterial to an estimate. Since $E_c$ is proportional to $P_s/\chi$, an error of 10 percent in either of the two data matters far more: it shifts $E_c$ by about 10 percent.

The coercive field was also tested by a search that does not use the formula. It finds the largest opposing field for which the equation of state still has a positive real root, and it gives the same 35.5 MV/m. The values are listed in the numerical output.

**What the estimate means.** It is the field at which a uniform state, confined to one axis, loses its local stability. It is not a prediction of a measured coercive field. Bulk BaTiO$_3$ crystals, with similar $P_s$ and $\varepsilon_r$, switch at fields of order 0.1 MV/m, more than two orders of magnitude lower. A real crystal may reverse earlier by forming domains of opposite polarization whose walls then move, or the polarization may turn away from the axis instead of shrinking along it. The energy $f(P)$ contains neither process: it has no position dependence and no transverse component. Thermal activation over the barrier is left out as well.

### 4. Switching time just above threshold

The law of motion, with $E=-F$, is

$$\gamma\frac{dP}{dt}=aP-bP^3-F .$$

Near $P_s$ and at zero field, write $P=P_s+\eta$ with small $\eta$. The right-hand side becomes $-K\eta$, so deviations decay with the relaxation time $\tau_0=\gamma/K$. Now set

$$p=\frac{P}{P_s},\qquad s=\frac{t}{\tau_0},\qquad h=\frac{F}{KP_s}.$$

The left-hand side is $\gamma(P_s/\tau_0)\,dp/ds=KP_s\,dp/ds$. On the right, $aP=\tfrac12KP_s\,p$ and $bP^3=\tfrac12KP_s\,p^3$. Division by $KP_s$ gives

$$\frac{dp}{ds}=g(p)-h,\qquad g(p)=\frac{p-p^3}{2}.$$

The largest value of $g$ for positive $p$ is $h_c=1/(3\sqrt3)$, reached at $p_0=1/\sqrt3$. This is the threshold of question 2 in scaled form.

**Below threshold,** $h<h_c$, the polarization starts at $p=1$ with negative velocity $-h$. As $p$ decreases towards $p_0$, $g$ grows from zero to $h_c$ and so meets the value $h$ on the way. There the velocity vanishes, and the motion ends in the metastable state.

**Above threshold,** $h>h_c$, the velocity for $p\ge0$ is at most $h_c-h<0$. The polarization therefore reaches zero in a finite time. For $-1<p<0$ the function $g$ is negative and the velocity stays negative, so the reversal is completed.

A time integration with the parameters of question 3 shows both cases. At $0.99\,E_c$ the polarization settles at $0.162\ \mathrm{C/m^2}$. At $1.01\,E_c$ it ends at $-0.301\ \mathrm{C/m^2}$, close to the third root $-2P_s/\sqrt3=-0.300\ \mathrm{C/m^2}$ found above for the threshold itself.

For the time, write $p=p_0+u$. The derivatives of $g$ at $p_0$ are $g'=(1-3p_0^2)/2=0$, $g''=-3p_0=-\sqrt3$ and $g'''=-3$. Since $g$ is a cubic polynomial, the expansion ends there:

$$g=h_c-\frac{\sqrt3}{2}u^2-\frac12u^3 .$$

With $h=h_c(1+\delta)$ the equation of motion is

$$\frac{du}{ds}=-\left(A+Bu^2+\tfrac12u^3\right),\qquad A=\frac{\delta}{3\sqrt3},\quad B=\frac{\sqrt3}{2}.$$

For small $\delta$ the motion is slow where $Bu^2$ is not much larger than $A$, that is, within a few times $\sqrt{A/B}=\sqrt{2\delta}/3$ of $u=0$. In this narrow region the cubic term is negligible. The integrand $1/(A+Bu^2)$ falls off quickly outside it, so to leading order the limits may be moved to infinity:

$$\frac{t}{\tau_0}\approx\int_{-\infty}^{\infty}\frac{du}{A+Bu^2}=\frac{\pi}{\sqrt{AB}} .$$

The product is $AB=\delta/6$, and hence

$$\boxed{t\approx\pi\sqrt6\,\frac{\tau_0}{\sqrt\delta}\qquad(\delta\to0^+)}$$

The time diverges at threshold. Conversely, if $P=0$ has to be reached within a long time $t$, the constant field must exceed $E_c$ by the fraction $\delta\approx6\pi^2(\tau_0/t)^2$. This leading form converges slowly: it overestimates $\delta$ by about 9 percent at $t=100\,\tau_0$, by 30 percent at $30\,\tau_0$ and by a factor of two at $10\,\tau_0$. Replacing $t$ by $t+4.1\,\tau_0$, with the constant derived below, brings it to within about 1 percent at these three times.

The switching time from $P_s$ to zero, computed by quadrature of the full equation of motion, compares with the law as follows.

| $\delta$ | time$/\tau_0$ | law$/\tau_0$ |
|---|---|---|
| $10^{-1}$ | 20.1 | 24.3 |
| $10^{-2}$ | 72.8 | 77.0 |
| $10^{-4}$ | 765.4 | 769.5 |
| $10^{-6}$ | 7691.2 | 7695.3 |

The relative deviation shrinks, but the difference does not vanish: it tends to about $4.1\,\tau_0$. This constant can be derived. The true motion covers only $-1/\sqrt3<u<1-1/\sqrt3$. Moving the limits to infinity has added the two tails, where $A$ may be dropped as $\delta\to0$:

$$\frac1B\left(\sqrt3+\frac{1}{1-1/\sqrt3}\right)=\frac{2}{\sqrt3}\,(1.732+2.366)=4.73 .$$

The neglected cubic term works the other way. Because $\tfrac12u^3=Bu^2\cdot u/\sqrt3$, it changes the integrand away from $u=0$ by

$$\frac{1}{Bu^2(1+u/\sqrt3)}-\frac{1}{Bu^2}=-\frac{2}{3}\,\frac{1}{u(1+u/\sqrt3)} .$$

Close to $u=0$ the leading change is odd in $u$ and cancels between the two sides, so the integral is taken as a principal value. An antiderivative is $-\tfrac23\ln|u/(1+u/\sqrt3)|$, and the limits give $+0.62$. The law therefore exceeds the true time by $4.73-0.62=4.11$ in units of $\tau_0$, as the last rows of the table show.

## Variation 1: a sixth-power energy with the same data

*How does $E_c$ change if the quartic term is replaced by a sixth-power term, with $P_s$ and $\varepsilon_r$ unchanged?*

Take $f=-\tfrac12a_6P^2+\tfrac16cP^6-EP$. The equation of state is $E=-a_6P+cP^5$, so $P_s^4=a_6/c$. The stiffness at $P_s$ is $K=-a_6+5cP_s^4=4a_6$. Stability is lost at $5cP^4=a_6$, that is at $P=P_s/5^{1/4}$, and the opposing field there is

$$E_c=P\,(a_6-cP^4)=\frac45a_6P=\frac{KP_s}{5\cdot5^{1/4}} .$$

Numerically this is $184.7/(5\times1.495)=24.7$ MV/m, or 0.695 of the quartic result. The root search confirms it.

The reason for the lower value is visible in scaled form. The opposing field that holds the polarization $p$, in units of $KP_s$, is now

$$g_6(p)=\frac{p-p^5}{4}=\frac{p(1-p^2)(1+p^2)}{4}=g(p)\,\frac{1+p^2}{2} .$$

For $0<p<1$ the last factor is less than one, so the curve lies below the quartic one throughout this interval, and its maximum there is lower.

If both terms are present, fixed $P_s$ and $K$ leave one free parameter $\lambda$, and the curve is $(1-\lambda)g+\lambda g_6$. The coefficient of $P^4$ is proportional to $1-\lambda$ and that of $P^6$ to $\lambda$. When neither is negative, $0\le\lambda\le1$, and the coercive field lies between 24.7 and 35.5 MV/m. A negative quartic coefficient means $\lambda>1$. It lowers the coercive field further as long as $\lambda<3$, the range in which the polarized state has a lower energy than $P=0$ at zero field. Only slightly above this range, from $\lambda\approx3.24$ on, the polarization is caught in a local minimum at small reversed polarization (about $-0.25\,P_s$ for $\lambda=3.3$) when the polarized state disappears, and complete reversal then needs a stronger field than the loss of that state. The same two zero-field data are thus compatible with clearly different coercive fields. Besides uniform reversal along one axis, the choice of the quartic form is an important assumption behind the number in question 3, and it outweighs the difference between $\varepsilon_r$ and $\varepsilon_r-1$ by far.

## Variation 2: just below threshold

*The opposing field is held at $E_c(1-\delta)$ with small positive $\delta$. Where does the polarization settle, and how fast do small deviations decay there?*

In the expansion of question 4, $\delta$ changes sign. To leading order the velocity vanishes at

$$\frac{\sqrt3}{2}u^2=\frac{\delta}{3\sqrt3}\quad\Rightarrow\quad u=\pm\frac{\sqrt{2\delta}}{3} .$$

The upper sign is the metastable state, the lower one the top of the barrier. For $\delta=0.01$ one has $u=0.047$ and

$$P\approx0.26\,(0.577+0.047)\ \mathrm{C/m^2}=0.162\ \mathrm{C/m^2},$$

in agreement with the time integration at $0.99\,E_c$.

A small deviation from this state decays at the rate $-g'(p)/\tau_0$. From the expansion, $-g'\approx\sqrt3\,u=\sqrt{2\delta/3}$, so the relaxation time is

$$\tau\approx\tau_0\sqrt{\frac{3}{2\delta}} .$$

For $\delta=0.01$ this is about $12\,\tau_0$. The local stiffness is $-Kg'$ and has dropped to about 8 percent of $K$, so the static susceptibility has risen by the same factor of about 12. Both quantities diverge as $\delta^{-1/2}$ when the threshold is approached from below, with the same exponent as the switching time above it. The common origin is the parabolic top of $g(p)$: a field offset $\delta$ corresponds to a displacement $u$ proportional to $\sqrt\delta$, and the restoring slope is proportional to $u$.

## Calculated quantities

```
Spontaneous polarization Ps: 0.26 C/m^2
Relative permittivity eps_r: 160
Susceptibility chi: 159
Vacuum permittivity: 8.85419e-12 F/m
Stiffness K: 7.1032e+08 V m/C
Coefficient a: 3.5516e+08 V m/C
Coefficient b: 5.2538e+09 V m^5/C^3
Recovered Ps: 0.260000 C/m^2
Recovered eps_r: 160.0000
Linear field scale K Ps: 184.68 MV/m
Factor 1/(3 sqrt 3): 0.19245
P at instability, formula: 0.1501 C/m^2
P at instability, scan: 0.1501 C/m^2
Coercive field, formula: 35.542 MV/m
Coercive field, root search: 35.542 MV/m
Coercive field with chi = eps_r: 35.320 MV/m
Relative change: -0.63 percent
Final P at 0.99 Ec: 0.1622 C/m^2
Final P at 1.01 Ec: -0.3006 C/m^2
Switching time at 1.01 Ec, ODE: 72.758 tau0
delta = 1e-01: time 20.09 tau0, law 24.33 tau0
delta = 1e-02: time 72.76 tau0, law 76.95 tau0
delta = 1e-04: time 765.41 tau0, law 769.53 tau0
delta = 1e-06: time 7691.19 tau0, law 7695.30 tau0
P^2-P^6 model, formula: 24.701 MV/m
P^2-P^6 model, root search: 24.701 MV/m
Ratio of P^2-P^6 to quartic Ec: 0.6950
```
